\section*{Scaled nonlinear susceptibility $a_3$: glass versus ferroelectric}

\subsection*{Premises and conventions}

I take $N$ real one-component dipole variables $S_i$ with the spherical constraint $\sum_i S_i^2=N$ and the energy
\begin{equation}
H=-\tfrac12\sum_{ij}J_{ij}S_iS_j-\sum_i (h_i+E)S_i ,\qquad J_{ij}=W_{ij}+\frac{J_0}{N}.
\end{equation}
This is the spherical random-bond--random-field (SRBRF) model. My premises are:
\begin{itemize}
\item $W$ is a symmetric Gaussian matrix with mean zero, variance $J^2/N$ off the diagonal and $2J^2/N$ on it, so that its distribution is invariant under rotations. $J>0$ and $J_0\ge 0$.
\item The random fields $h_i$ are independent Gaussian variables with mean zero and variance $\Delta$, independent of $W$.
\item The system is in thermal equilibrium, and $N\to\infty$ is taken before $E\to0$.
\end{itemize}
$E$, $J$ and $J_0$ are energies, $\Delta$ is an energy squared, and $\beta=1/kT$. The polarisation is $P=N^{-1}\sum_i\langle S_i\rangle$. I expand about a state with $P=0$ at $E=0$ and define
\begin{equation}
P=\chi_1E-\chi_3E^3+O(E^5),\qquad a_3=\frac{\chi_3}{\chi_1^4}.
\end{equation}

\subsection*{Equations of state}

I write the constraint as an integral over a multiplier $\mu$, with weight $\exp[\beta\mu(N-\sum_i S_i^2)/2]$. The $S_i$ are then Gaussian. With $b_i=h_i+E$, integrating them out leaves $\exp[N\varphi(\mu)]$, up to a constant factor, where
\begin{equation}
\varphi=\frac{\beta\mu}{2}-\frac{1}{2N}\ln\det(\mu-J_{\rm m})+\frac{\beta}{2N}\,b^{T}(\mu-J_{\rm m})^{-1}b
\end{equation}
and $J_{\rm m}$ is the matrix of the $J_{ij}$. For $\mu$ above the largest eigenvalue, $\varphi$ is convex and grows at both ends of the range, so it has one minimum. This is the saddle point that fixes $\mu$ for large $N$. Differentiating the free energy with respect to $b_i$ gives $m_i=\langle S_i\rangle=[(\mu-J_{\rm m})^{-1}b]_i$, and $\varphi'(\mu)=0$ reads
\begin{equation}
1=\frac{kT}{N}\,{\rm Tr}\,(\mu-J_{\rm m})^{-1}+q,\qquad q=\frac1N\sum_i m_i^2 .
\end{equation}

Next I need the trace. Let $G=(\mu-W)^{-1}$ and $g=N^{-1}{\rm Tr}\,G$. Wigner's semicircle law gives, for $\mu>2J$,
\begin{equation}
g=\frac{\mu-\sqrt{\mu^2-4J^2}}{2J^2},\qquad \mu=\frac1g+J^2g,\qquad Jg<1 .
\end{equation}
Differentiating the second relation,
\begin{equation}
-\frac{dg}{d\mu}=\frac{g^2}{1-J^2g^2}=\frac1N{\rm Tr}\,G^2 .
\end{equation}
The $J_0$ term has rank one. By the Sherman--Morrison formula it changes the trace by $J_0(-dg/d\mu)/(1-J_0g)$, which is of order one and drops out after division by $N$, provided $1-J_0g>0$. This proviso is also the condition that $\mu-J_{\rm m}$ be positive definite. The constraint becomes
\begin{equation}
g=\beta(1-q).
\end{equation}

The equation for $m$ can be written $(\mu-W)m=h+(E+J_0P)\mathbf 1$, where $\mathbf 1$ is the vector of ones. Because $W$ is rotation invariant and independent of $h$ and $\mathbf 1$, quadratic forms reduce to traces: $N^{-1}\mathbf 1^TG\mathbf 1\to g$, $N^{-1}h^TG^2h\to-\Delta\,dg/d\mu$, and the cross terms between $h$ and $\mathbf 1$ vanish. Hence
\begin{equation}
P=g(E+J_0P),\qquad q=\frac{g^2}{1-J^2g^2}\left[\Delta+(E+J_0P)^2\right].
\end{equation}
I multiply the second equation by $1-J^2g^2$, use $g(E+J_0P)=P$, and insert $g=\beta(1-q)$:
\begin{align}
P&=\beta(1-q)(E+J_0P),\\
q&=\beta^2(J^2q+\Delta)(1-q)^2+P^2 .
\end{align}

\subsection*{The cubic coefficient}

The first equation of state, solved for the field, is
\begin{equation}
E=P\left[\frac{kT}{1-q}-J_0\right].
\end{equation}
The second one contains neither $E$ nor $J_0$, so it fixes $q$ as a function of $P^2$ alone. I write it as $F(q)=P^2$ with $F(q)=q-\beta^2(J^2q+\Delta)(1-q)^2$. Then
\begin{equation}
F'(q)=1-\beta^2J^2(1-q)^2+2\beta^2(J^2q+\Delta)(1-q).
\end{equation}
From here on $q$ denotes the value at $P=0$, where $\beta^2(J^2q+\Delta)(1-q)^2=q$. The last term of $F'$ is therefore $2q/(1-q)$, and
\begin{equation}
F'(q)=\frac{B}{1-q},\qquad B=1+q-\beta^2J^2(1-q)^3 .
\end{equation}
Where $B>0$, the order parameter shifts by $\delta q=P^2/F'=(1-q)P^2/B$ to lowest order. The bracket in $E$ shifts by $kT\,\delta q/(1-q)^2$, so
\begin{equation}
E=\frac{P}{\chi_1}+\frac{kT}{(1-q)B}\,P^3+O(P^5),\qquad \chi_1=\frac{\beta(1-q)}{1-\beta J_0(1-q)} .
\end{equation}
To invert $E=P/\chi_1+aP^3$, I insert $P=\chi_1E-\chi_3E^3$. The terms in $E^3$ cancel if $-\chi_3/\chi_1+a\chi_1^3=0$, that is, $a=\chi_3/\chi_1^4=a_3$. The result is
\begin{equation}
\boxed{\,a_3=\frac{kT}{(1-q)\left[1+q-\beta^2J^2(1-q)^3\right]}\,}
\end{equation}
Since $q$ at $P=0$ does not depend on $J_0$, neither does $a_3(T)$. The coupling $J_0$ enters $\chi_1$, and it decides down to which temperature the state $P=0$ exists.

\subsection*{Glass without random fields: $\Delta=0$, $J_0<J$}

Now $q(1-J^2g^2)=P^2$ with $Jg<1$. For $kT>J$, $Jg\le J/kT<1$, so $q\to0$ as $P\to0$. For $kT<J$, the condition $Jg<1$ demands $q>1-kT/J$, so $1-J^2g^2$ must vanish as $P\to 0$ and $q\to1-kT/J$. Inserting both values,
\begin{equation}
a_3=\frac{(kT)^3}{(kT)^2-J^2}\quad(kT>J),\qquad a_3=\frac{J^2}{2(J-kT)}\quad(kT<J).
\end{equation}
$a_3$ diverges at $kT=J$ from both sides, with the same leading form $J^2/(2|kT-J|)$. The linear susceptibility at this point is $\chi_1=1/(J-J_0)$, which is finite.

\subsection*{Random fields: when the divergence becomes a peak}

For $\Delta>0$ I set $d=\Delta/J^2$ and $r=d/q$. The equation for $q$ at $P=0$ gives
\begin{equation}
\frac{kT}{J}=(1-q)\sqrt{1+r}.
\end{equation}
Both factors fall as $q$ grows, and the right side runs from infinity at $q\to0$ to zero at $q\to1$. Each temperature thus has one $q$, which decreases with $T$. With $\beta^2J^2(1-q)^2=1/(1+r)$ the bracket is $B=(2q+d+r)/(1+r)>0$, and
\begin{equation}
\frac{a_3}{J}=\frac{(1+r)^{3/2}}{2q+d+r}=\frac{(q+d)^{3/2}}{\sqrt q\,(2q^2+dq+d)} .
\end{equation}
This is finite at every $T>0$. To find out whether it has a maximum, I differentiate at fixed $d$:
\begin{equation}
\frac{d\ln a_3}{dq}=-\frac{C(q)}{2q(q+d)(2q^2+dq+d)},\quad C=4q^3+10dq^2+(3d^2-2d)q+d^2 .
\end{equation}
Putting $d=rq$ in $C=0$ gives the stationary points in parametric form:
\begin{equation}
q=\frac{r(2-r)}{4+10r+3r^2},\qquad d=\frac{r^2(2-r)}{4+10r+3r^2},\qquad 0<r<2 .
\end{equation}
The derivative of $d$ with respect to $r$ has the sign of $16+8r-20r^2-3r^3$. By Descartes' rule this polynomial has one positive root, $r_c=$ 1.02. So $d$ rises from zero to $d_c=$ 0.0589 at $r_c$ and returns to zero at $r=2$.

For $0<d<d_c$ there are two stationary points. The product of the three roots of $C$ is $-d^2/4$, so the third root is negative and the two positive ones are simple. $C$ is positive at $q=0$ and at large $q$, hence negative between them. The larger $q$, which belongs to the smaller $r$, is therefore a local maximum of $a_3$, and the smaller $q$ is a local minimum. Because $q$ is a monotonic function of $T$, the same holds in temperature. For $d>d_c$, $C$ stays positive and $a_3$ rises monotonically with $T$: the peak is gone.

As $d\to0$ on the maximum branch, $q\to r/2$ and $d\to r^2/2$. The peak moves to $kT=J$, and its height follows
\begin{equation}
a_3^{\rm max}\to\frac{J^2}{2\sqrt{2\Delta}} .
\end{equation}

\subsection*{Ferroelectric transition}

$\chi_1$ diverges when $J_0g=1$, that is, $kT_c=J_0(1-q_c)$. For $\Delta>0$, $Jg=(1+d/q)^{-1/2}$ rises on cooling towards $(1+d)^{-1/2}$, so the condition is met once if $J_0^2>J^2+\Delta$ and is not met otherwise. Setting $g=1/J_0$ in the equation for $q$ gives
\begin{equation}
q_c=\frac{\Delta}{J_0^2-J^2},\qquad a_3(T_c)=\frac{J_0}{1+q_c-(J/J_0)^2(1-q_c)} .
\end{equation}
The denominator is positive because $J<J_0$, so $a_3$ stays finite on approach from above. The same formulas hold for $\Delta=0$ and $J_0>J$, with $q_c=0$. Here $\chi_3=a_3\chi_1^4$ diverges through $\chi_1$, while in the glass with $\Delta=0$ it diverges through $a_3$. This is the distinction that the scaled coefficient tests.

For laboratory units I assume $n$ dipoles per volume, each of moment $p$, with $n$ and $p$ independent of temperature. The polarisation is then $npP$ and the field $E/p$, so $a_3$ is multiplied by the constant $1/(n^3p^4)$ and the shape of $a_3(T)$ is unchanged.

\subsection*{Numerical illustration}

I take a model for the setting Sr$_{0.61}$Ba$_{0.39}$Nb$_2$O$_6$ near $T_c$. Its parameters are assumed: $J_0/k=$ 350 K, $J/k=$ 250 K and $\Delta/J^2=$ 0.001. The numbers below belong to this model and are not data for the crystal.

The parameters satisfy $J_0^2>J^2+\Delta$, so the model has a ferroelectric transition. I find $q_c=$ 0.00104, $T_c=$ 349.6 K and $a_3(T_c)/k=$ 712 K. Above $T_c$ I solve the equation for $q$ at three temperatures:

\begin{center}
\begin{tabular}{cccc}
$T-T_c$ (K) & $J_0\chi_1$ & $\log_{10}(J_0^3\chi_3)$ & $a_3/k$ (K)\\
\hline
20 & 17.5 & 5.26 & 679\\
5 & 70.2 & 7.69 & 702\\
1 & 351.1 & 10.49 & 710
\end{tabular}
\end{center}

From the first row to the last, $\chi_3$ grows by 5.22 decades, while $a_3$ changes by a factor of 1.05.

For comparison I keep $J$ and $\Delta$ and set $J_0=0$. The ferroelectric transition is then absent, and since $\Delta/J^2<d_c$, $a_3$ has a rounded peak. It lies at $T=$ 250.6 K with $a_3/k=$ 2960 K, where the linear susceptibility is $J\chi_1=$ 0.977. In the model with $J_0/k=$ 350 K this peak temperature lies below $T_c$, outside the range where the expansion about $P=0$ applies.